# The reflectance of a lossless waveguide loop mirror, part 1

(Sections cited here and not found follow in the second part.)

## First half: the ideal mirror

**Q.** You take a coupler with two guides entering and two guides leaving, and you join the two leaving guides to each other by a loop. You call that a mirror. I see no reflecting surface in it. Why should light come back at all?

**A.** Because the loop turns the light round. Number the ports on the input side 1 and 2, and those on the loop side 3 and 4. Guide 1 runs through the coupler to port 3, guide 2 to port 4. Light sent into port 1 is divided between ports 3 and 4. The part leaving port 3 travels round the loop and enters port 4, now moving backward; the part leaving port 4 travels the other way round and enters port 3. Both parts pass the coupler again, backward, and must leave through port 1 or port 2. What leaves through port 1 is reflected. What leaves through port 2 is transmitted.

**Q.** Then tell me what you assume before you calculate anything.

**A.** Each guide carries one mode in one polarization, and the loop preserves that polarization. The guides are linear, lossless and reciprocal. Neither the coupler nor the loop scatters light back along its own path. I shall relax several of these conditions later.

Fields vary in time as $e^{-i\omega t}$, so a wave moving toward larger $z$ is $e^{i\beta z}$, with $\beta$ the propagation constant. Amplitudes are scaled so that their squared moduli are powers. For amplitudes $a_1,a_2$ entering the coupler, the amplitudes leaving on the loop side are

$$\begin{pmatrix} b_3\\ b_4\end{pmatrix}=U\begin{pmatrix} a_1\\ a_2\end{pmatrix},\qquad U=\begin{pmatrix}U_{31}&U_{32}\\U_{41}&U_{42}\end{pmatrix}.$$

The first index names the exit and the second the entrance. For light entering port 1, the cross-power fraction is $K=|U_{41}|^2$, and the fraction that stays in its own guide, the bar-power fraction, is $|U_{31}|^2=1-K$.

**Q.** You have fixed the first column. What do you know about the second?

**A.** Power conservation fixes its moduli. For every input, $b^\dagger b=a^\dagger a$, so the matrix $H=U^\dagger U-1$ satisfies $a^\dagger Ha=0$ for every $a$. Choosing $a=(1,0)$ and $a=(0,1)$ gives $H_{11}=H_{22}=0$. Choosing $(1,1)$ gives $H_{12}+H_{21}=0$, and $(1,i)$ gives $i(H_{12}-H_{21})=0$. Thus every element of $H$ vanishes, and

$$U^\dagger U=1.$$

For a square matrix this also means $UU^\dagger=1$. The diagonal elements of this second relation say that each row has unit norm:

$$|U_{31}|^2+|U_{32}|^2=1,\qquad |U_{41}|^2+|U_{42}|^2=1.$$

Hence $|U_{32}|^2=K$ and $|U_{42}|^2=1-K$. The cross fraction is the same from either input, even if the two guides differ inside the coupler.

**Q.** Now I can do the rest by counting power. A fraction $1-K$ goes to port 3, round to port 4, and must cross to reach port 1. That returns $K(1-K)$. The other part crosses first and then stays in its guide, which returns another $K(1-K)$. The total is $2K(1-K)$, and an even splitter reflects half the light.

**A.** That count would hold if the two contributions had no fixed phase relation. They do have one, so their amplitudes must be added before squaring. If two equal amplitudes of modulus $\sqrt{K(1-K)}$ arrive with phase difference $\Delta$, the power is

$$K(1-K)\,|1+e^{i\Delta}|^2=2K(1-K)(1+\cos\Delta).$$

Your count is the average over $\Delta$. The true value lies anywhere from zero to twice your answer, depending on $\Delta$. The problem is therefore to find that phase.

**Q.** The phase depends on the coupler, I suppose. One part crosses on the way out, the other on the way back. Why should those two crossings have the same phase?

**A.** They are the same crossing traversed in opposite directions. The first part goes from port 1 to port 3, and later from port 4 to port 1. The second goes from port 1 to port 4, and later from port 3 to port 1. If the amplitude from 4 to 1 equals that from 1 to 4, and likewise for 3 and 1, both parts collect the same two factors in opposite order. That equality is reciprocity, and it needs a proof.

**Q.** Prove it, without assuming that the coupler looks the same from both ends.

**A.** Describe the two guides by fields $\psi_1(z),\psi_2(z)$ collected in a column $\psi$, obeying

$$\psi''+M(z)\psi=0.$$

The diagonal elements of $M$ describe the individual guides. The off-diagonal elements describe their coupling. In this model reciprocity of the material means $M_{12}=M_{21}$, so $M^T=M$. Outside the coupled region, $0<z<L_c$, the guides are separate and alike, and $M=\beta^2$ times the unit matrix.

Take two solutions $\psi$ and $\chi$ at the same frequency, and form

$$W=\psi^T\chi'-\psi'^T\chi.$$

On differentiating, the terms $\psi'^T\chi'$ cancel. The wave equation then gives

$$W'=\psi^T\chi''-\psi''^T\chi=-\psi^TM\chi+\psi^TM^T\chi=0.$$

So $W$ has the same value at both ends. Let $\psi$ be the forward solution: $\psi=a$, $\psi'=i\beta a$ at $z=0$, and $\psi=Ua$, $\psi'=i\beta Ua$ at $z=L_c$. Let $\chi$ be a backward solution with amplitudes $c$ entering from the loop side and $Vc$ leaving on the input side. It has $\chi=c$, $\chi'=-i\beta c$ at $L_c$, and $\chi=Vc$, $\chi'=-i\beta Vc$ at $0$. Then

$$W(0)=-i\beta a^TVc-i\beta a^TVc=-2i\beta\,a^TVc,$$

$$W(L_c)=-i\beta(Ua)^Tc-i\beta(Ua)^Tc=-2i\beta\,a^TU^Tc.$$

These agree for all $a$ and $c$, which requires

$$V=U^T.$$

The backward matrix is the transpose of the forward one. There is no complex conjugate in the argument, a fact that will be useful when loss is admitted.

**Q.** And the loop? One part goes round clockwise, the other anticlockwise.

**A.** They cross the same length of the same guide. The argument just given, applied to a single guide, says that the transmission amplitude is the same in both directions. Without loss it is a phase factor $e^{i\theta}$. The amplitudes re-entering the coupler are therefore

$$\begin{pmatrix}c_3\\c_4\end{pmatrix}=X\begin{pmatrix}b_3\\b_4\end{pmatrix},\qquad X=e^{i\theta}\begin{pmatrix}0&1\\1&0\end{pmatrix}.$$

The zeros on the diagonal state that the loop sends nothing back to the port from which it came.

**Q.** Put the pieces together, then. What is the reflectance?

**A.** The complete round trip is a forward pass, an exchange in the loop, and a backward pass:

$$S=U^TXU.$$

For unit input at port 1, $b_3=U_{31}$ and $b_4=U_{41}$. The loop makes $c_3=e^{i\theta}U_{41}$ and $c_4=e^{i\theta}U_{31}$. The first row of $U^T$ is $(U_{31},U_{41})$, so the amplitude leaving port 1 is

$$S_{11}=U_{31}c_3+U_{41}c_4=e^{i\theta}(U_{31}U_{41}+U_{41}U_{31})=2e^{i\theta}U_{31}U_{41}.$$

The phase difference $\Delta$ is zero. Squaring the modulus gives

$$R=4|U_{31}|^2|U_{41}|^2=4K(1-K).$$

The reflectance is four times the cross-power fraction times the bar-power fraction. Of the factor four, two comes from having two contributions, and another two from their adding in phase.

**Q.** For $K=1/2$ that is one. But then nothing may leave port 2, where two contributions also arrive. Show me that they cancel.

**A.** The second row of $U^T$ is $(U_{32},U_{42})$, so

$$S_{21}=e^{i\theta}(U_{32}U_{41}+U_{42}U_{31}).$$

One term has crossed twice, the other not at all. Their relative phase is set by the off-diagonal part of $U^\dagger U=1$:

$$U_{31}^*U_{32}+U_{41}^*U_{42}=0.$$

For $K\neq1$ we may divide by $U_{31}^*$, obtaining $U_{32}=-U_{41}^*U_{42}/U_{31}^*$. Substitute this in the first term, and write $U_{31}=|U_{31}|^2/U_{31}^*$ in the second:

$$S_{21}=e^{i\theta}\frac{U_{42}}{U_{31}^*}\left(|U_{31}|^2-|U_{41}|^2\right)=e^{i\theta}\frac{U_{42}}{U_{31}^*}(1-2K).$$

Since $|U_{42}|=|U_{31}|$, the transmittance is

$$T=(1-2K)^2.$$

The double crossing and the double straight passage are opposite in phase, and at $K=1/2$ they are equal in size. At $K=1$ the straight term vanishes and $|U_{32}U_{41}|^2=1$, so the formula holds there too. The sum is

$$R+T=4K-4K^2+1-4K+4K^2=1,$$

as it must be without loss.

**Q.** I accept the algebra, but total reflection from a beam splitter and a piece of guide still seems accidental. Is there a physical reason that does not pass through matrix elements?

**A.** Time reversal supplies one. If the fields on the loop side could be replaced by their complex conjugates, moving backward, they would retrace their path and leave through port 1. In the present notation, the backward pass of $b^*$ gives

$$U^Tb^*=U^TU^*a^*=(U^\dagger U)^*a^*=a^*.$$

The loop does not conjugate; it exchanges $b_3$ and $b_4$. For an even splitter the two operations agree up to a common phase. With $|b_3|^2=|b_4|^2=1/2$,

$$\begin{pmatrix}b_3^*\\b_4^*\end{pmatrix}=\frac12\begin{pmatrix}1/b_3\\1/b_4\end{pmatrix}=\frac{1}{2b_3b_4}\begin{pmatrix}b_4\\b_3\end{pmatrix}.$$

The last column is the exchanged field, and its prefactor has modulus one. So the exchanged field retraces the path whatever the phases of $b_3$ and $b_4$. For an uneven splitter, exchange puts the stronger field where the weaker should be, and some light misses port 1.

**Q.** What happens at the two ends, $K=0$ and $K=1$? One of them ought to be a good mirror.

**A.** Neither is. At $K=0$ light passes from port 1 to port 3, goes round to port 4, and runs straight back to port 2. At $K=1$ it crosses to port 4, goes round to port 3, and crosses again to port 2. The formula gives $R=0$ in both cases. Exchanging $K$ and $1-K$ leaves $R$ unchanged.

**Q.** Your loop closes on itself. Surely it has resonances, and $R$ must depend on its length.

**A.** Light passes round it once. After the backward pass all the light is on the input side and moving away, because the coupler reflects nothing into the loop. The factor $e^{i\theta}$ is common to both contributions, so it changes the phase of the reflected wave and leaves $R$ alone. The same holds separately at each frequency. A source of short coherence therefore does not spoil the interference: the two parts have equal delays. Such a source is broadband, however, and its reflectance is the average of $4K(1-K)$ over its spectrum, which falls below one if $K$ departs from $1/2$ across that spectrum.

**Q.** All this rests on multiplying one-way matrices. I would like to see it survive a calculation that permits waves in both directions everywhere.

**A.** Solve the second-order equations themselves, with

$$M=\begin{pmatrix}\beta^2+2\beta\delta&2\beta\kappa\\2\beta\kappa&\beta^2-2\beta\delta\end{pmatrix},$$

where $\kappa(z)$ is the coupling and $\delta(z)$ a detuning between the guides. Take $L_c=120/\beta$ and let $\kappa$ follow $\sin^2(\pi z/L_c)$, with $\int\kappa\,dz=0.9$. Let $\delta=0.02\beta\sin^2(\pi z/L_c)\cos(\pi z/L_c)$, which changes sign at the centre, so that each guide looks different from its two ends (the pair still maps onto itself if the ends are reversed and the guides exchanged together). First leave the guides open and find $K$. Then join them through a loop of length $50.7/\beta$, requiring continuous field and slope, and find $R$.

The open coupler has $K=0.6031$. The formula predicts $R=0.9574$, and the joined wave equations give $0.9574$ for $R$ and $0.0426$ for $T$. The two crossing amplitudes in this coupler differ by $|U_{32}-U_{41}|=0.555$, so $U$ is far from symmetric. When the loop phase was taken through a full turn, $R$ varied by about $5\times10^{-6}$. I attribute that remnant to weak reflection in the coupled region, though I have not isolated its cause.

**Q.** How accurately must the splitter be even?

**A.** Write $R=1-(1-2K)^2$. This equals one at $K=1/2$ and at no other value. With $K=1/2+e$ it becomes

$$R=1-4e^2.$$

The loss of reflectance is quadratic in the error. To find the splitter for a chosen $R$, take the square root of $(1-2K)^2=1-R$:

$$K=\frac{1\pm\sqrt{1-R}}{2}.$$

For $R=0.99$ the root is $0.1$, so any $K$ from $0.45$ to $0.55$ gives at least that reflectance in the ideal mirror.

## Second half: a silicon coupler and the limits of the model

**Q.** Before we turn to a device, remind me what we may use.

**A.** For light entering port 1, $U_{31}$ and $U_{41}$ are the amplitudes for staying in the guide and for crossing, and $K=|U_{41}|^2$. The backward coupler matrix is $U^T$. The loop exchanges the fields at ports 3 and 4 with phase $\theta$. These facts give

$$S_{11}=2e^{i\theta}U_{31}U_{41},\qquad R=4K(1-K),\qquad T=(1-2K)^2.$$

The last two hold for a lossless, reciprocal device without internal reflection and with one polarization.

**Q.** A designer chooses a length, not a $K$. How does one follow from the other?

**A.** Consider two identical guides running side by side, so that $\delta=0$ and $\kappa$ is constant. The wave equations are

$$\psi_1''+\beta^2\psi_1+2\beta\kappa\psi_2=0,\qquad \psi_2''+\beta^2\psi_2+2\beta\kappa\psi_1=0.$$

Add and subtract them. The combinations $\psi_\pm=(\psi_1\pm\psi_2)/\sqrt2$ separate:

$$\psi_\pm''+(\beta^2\pm2\beta\kappa)\psi_\pm=0.$$

These are the even and odd modes of the pair, the supermodes, with propagation constants $\beta_\pm=\sqrt{\beta^2\pm2\beta\kappa}$. Light in guide 1 alone excites both with amplitude $1/\sqrt2$. After a length $L$ each has gained its own phase. Returning to the separate guides,

$$\psi_1=\tfrac12\left(e^{i\beta_+L}+e^{i\beta_-L}\right),\qquad \psi_2=\tfrac12\left(e^{i\beta_+L}-e^{i\beta_-L}\right).$$

Take out the mean phase $\bar\beta L=(\beta_++\beta_-)L/2$ and define half the phase difference,

$$\phi=\tfrac12(\beta_+-\beta_-)L.$$

Then $\psi_1=e^{i\bar\beta L}\cos\phi$ and $\psi_2=i\,e^{i\bar\beta L}\sin\phi$, so

$$K=\sin^2\phi.$$

Light moves to the other guide as the supermodes drift out of step.

**Q.** You ignored reflection where the coupled section begins.

So far, the ideal loop mirror has been shown to reflect $R=4K(1-K)$, with $K=\sin^2\phi$ for a uniform pair of identical guides. It remains to answer this objection about reflection in the coupler, to work out a silicon example, and to examine the effects of coupling errors, loss, unequal loop phases and backscatter.
